# Estimating the binding of a second hole to boron in silicon: verification in Python

```python
"""Second hole on boron in silicon, estimated from the hydrogen anion.
Result under test: A = c * I, where I is the binding energy of the first hole,
A that of the second, and c = 2(|E(H-)| - 1/2) with E(H-) in hartree.
This is exact for one isotropic parabolic band and a fixed screened charge.
The four- and six-band Luttinger Hamiltonians show how silicon's bands enter.
They do not size the error: the six-band energies are unconverged in this
orbital set. Angular momenta up to 8 raise the first binding from 36.9 to
about 45 meV, so differences between the models mix basis and band effects.
Scaled units there: energy 2 Ry/(g1 eps^2), length eps g1 a_Bohr, where
g1, g2, g3 are Luttinger parameters and eps is the dielectric constant.
"""
import itertools
from math import factorial, gamma, pi, sqrt, exp
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, ao2mo

# ---------- inputs (rough typical values for boron in silicon) ----------
I_meV, eps, g1, g2, g3, split_meV = 45.0, 11.4, 4.3, 0.34, 1.45, 44.0
T, dos_mass, N_acc, field_kVcm, core_nm = 4.2, 0.6, 1e15, 0.1, 0.24
Ry_meV = sc.physical_constants['Rydberg constant times hc in eV'][0] * 1e3
bohr_nm = sc.physical_constants['Bohr radius'][0] * 1e9

# ---------- hydrogen anion in s = r1+r2, t = r1-r2, u = r12 ----------
# This finite basis leaves the energy slightly high. The converged value is
# about -0.52775 hartree, which gives c = 0.0555 and A = 2.50 meV.
def integral(a, b, c):
    """Integral of exp(-2s) s^a t^b u^c over 0 < t < u < s."""
    return factorial(a+b+c+2) / ((b+1)*(b+c+2)*2.0**(a+b+c+3))

def bracket(p, q, weight):
    return sum(x*y*z*integral(*(i+j+k for i, j, k in zip(a, b, c)))
               for x, a in p for y, b in q for z, c in weight)

def derivatives(l, m, n):
    ds = [(-1.0, (l, m, n))] + ([(l, (l-1, m, n))] if l else [])
    dt = [(m, (l, m-1, n))] if m else []
    du = [(n, (l, m, n-1))] if n else []
    return ds, dt, du

vol = [(1, (2, 0, 1)), (-1, (0, 2, 1))]
w_su = [(1, (1, 0, 2)), (-1, (1, 2, 0))]
w_tu = [(1, (2, 1, 0)), (-1, (0, 1, 2))]
w_pot = [(-4, (1, 0, 1)), (1, (2, 0, 0)), (-1, (0, 2, 0))]
w_rad = [(0.5, (3, 0, 1)), (-0.5, (1, 2, 1))]
powers = [q for q in itertools.product(range(6), (0, 2, 4), range(6))
          if sum(q) <= 5]
size = len(powers)
S, K, P, R = (np.zeros((size, size)) for _ in range(4))
for i, j in itertools.product(range(size), repeat=2):
    if j < i:
        continue
    f, g = [(1.0, powers[i])], [(1.0, powers[j])]
    fs, ft, fu = derivatives(*powers[i])
    gs, gt, gu = derivatives(*powers[j])
    kin = sum(bracket(x, y, vol) for x, y in ((fs, gs), (ft, gt), (fu, gu)))
    kin += bracket(fu, gs, w_su) + bracket(gu, fs, w_su)
    kin += bracket(fu, gt, w_tu) + bracket(gu, ft, w_tu)
    values = (bracket(f, g, vol), kin, bracket(f, g, w_pot),
              bracket(f, g, w_rad))
    for matrix, value in zip((S, K, P, R), values):
        matrix[i, j] = matrix[j, i] = value
norm = 1/np.sqrt(np.diag(S))
S, K, P, R = (x*np.outer(norm, norm) for x in (S, K, P, R))

def anion(limit):
    keep = [i for i, q in enumerate(powers) if sum(q) <= limit]
    ix = np.ix_(keep, keep)
    def solve(k):
        return eigh(k*k*K[ix] + k*P[ix], S[ix], subset_by_index=[0, 0])
    k = minimize_scalar(lambda x: solve(x)[0][0], bounds=(0.35, 1.2),
                        method='bounded').x
    energy, vec = solve(k)
    v = vec[:, 0]
    return energy[0], (v @ R[ix] @ v)/(v @ S[ix] @ v)/k

E_small, _ = anion(4)
E_anion, mean_r = anion(5)
assert 0 <= E_small - E_anion < 2e-4
c = 2*(-E_anion - 0.5)
A_meV = c*I_meV

# ---------- Gaussian orbitals for one and two holes ----------
shells = [[0, [0.012*3**k, 1.0]] for k in range(9)]
shells += [[1, [0.03*3**k, 1.0]] for k in range(5)]
shells += [[2, [0.08*3.2**k, 1.0]] for k in range(4)]
shells += [[3, [0.2*3**k, 1.0]] for k in range(2)]
mol = gto.M(atom='H 0 0 0', charge=-1, basis={'H': shells}, verbose=0)
n = mol.nao
val, vec = np.linalg.eigh(mol.intor('int1e_ovlp'))
X = vec @ np.diag(val**-0.5) @ vec.T
grad2 = mol.intor('int1e_ipovlpip', comp=9).reshape(3, 3, n, n)
assert np.allclose(0.5*sum(grad2[a, a] for a in range(3)),
                   mol.intor('int1e_kin'), atol=1e-8)
grad2 = np.array([[X.T @ grad2[a, b] @ X for b in range(3)]
                  for a in range(3)])
coulomb = X.T @ mol.intor('int1e_nuc') @ X
parity = np.concatenate([[mol.bas_angular(b) % 2]*(2*mol.bas_angular(b)+1)
                         for b in range(mol.nbas)])
# Inversion symmetry: the even pair state needs only equal-parity pairs.
pairs = np.flatnonzero((parity[:, None] == parity[None, :]).ravel())
eri = ao2mo.kernel(mol.intor('int2e', aosym='s8'), X, compact=False)
eri = eri.reshape(n, n, n, n).transpose(0, 2, 1, 3).reshape(n*n, n*n)
repulsion = np.ascontiguousarray(eri[np.ix_(pairs, pairs)])
del eri

def one_hole(tensor, shift=None, potential=coulomb):
    """Matrix of p.tensor.p/2 + potential + shift, orbital times spinor."""
    d = tensor.shape[-1]
    h = 0.5*np.einsum('abij,abst->isjt', grad2, tensor).reshape(n*d, n*d)
    h = h + np.kron(potential, np.eye(d))
    return h if shift is None else h + np.kron(np.eye(n), shift)

def lowest(h):
    return eigh(h, eigvals_only=True, subset_by_index=[0, 0])[0]

def first_and_second(h, d, degeneracy, strength=1.0):
    """Binding energies of the first and second hole (iterative solver)."""
    e, U = np.linalg.eigh(h)
    N, Uc = n*d, U.conj()
    pair_sum = e[:, None] + e[None, :]
    def apply(C):
        F = (U @ C @ U.T).reshape(n, d, n, d).transpose(0, 2, 1, 3)
        F = F.reshape(n*n, d*d)[pairs]
        G = np.zeros((n*n, d*d), complex)
        both = repulsion @ np.hstack([F.real, F.imag])
        G[pairs] = strength*(both[:, :d*d] + 1j*both[:, d*d:])
        G = G.reshape(n, n, d, d).transpose(0, 2, 1, 3).reshape(N, N)
        return pair_sum*C + Uc.T @ G @ Uc
    rng = np.random.default_rng(3)
    block = rng.normal(size=(degeneracy, degeneracy))
    block = block + 1j*rng.normal(size=block.shape)
    new = np.zeros((N, N), complex)
    new[:degeneracy, :degeneracy] = block - block.T
    limit = 70
    Q = np.empty((limit, N*N), complex)
    HQ = np.empty_like(Q)
    M = np.zeros((limit, limit), complex)
    for k in range(limit):
        x = new.ravel()
        x = x/np.linalg.norm(x)
        for _ in range(2):
            if k:
                x = x - (Q[:k] @ x.conj()).conj() @ Q[:k]
            x = x/np.linalg.norm(x)
        Q[k], HQ[k] = x, apply(x.reshape(N, N)).ravel()
        column = (Q[:k+1] @ HQ[k].conj()).conj()
        M[:k+1, k], M[k, :k+1] = column, column.conj()
        w, y = np.linalg.eigh(M[:k+1, :k+1])
        res = y[:, 0] @ HQ[:k+1] - w[0]*(y[:, 0] @ Q[:k+1])
        if np.linalg.norm(res) < 5e-4:
            return -e[0], e[0] - w[0]
        new = res.reshape(N, N)/(abs(pair_sum - w[0]) + 0.05)
        new = 0.5*(new - new.T)
    raise AssertionError('two-hole solver did not converge')

# Same ratio from Gaussians, and again with another mass and screening.
simple = np.einsum('ab,st->abst', np.eye(3), np.eye(2))
I_h, A_h = first_and_second(one_hole(simple), 2, 2)
assert -(I_h + A_h) > E_anion
assert abs(A_h/I_h/c - 1) < 0.06      # finite Gaussian basis
mass_test, eps_test = 2.0, 1.5
I_s, A_s = first_and_second(
    one_hole(simple/mass_test, potential=coulomb/eps_test), 2, 2, 1/eps_test)
assert abs(I_s/(0.5*mass_test/eps_test**2) - 1) < 0.01
assert abs((A_s/I_s)/(A_h/I_h) - 1) < 0.04

# ---------- Luttinger Hamiltonians ----------
def spin(j):
    m = np.arange(j, -j-1, -1)
    up = np.diag(np.sqrt(j*(j+1) - m[1:]*(m[1:]+1)), 1)
    return np.array([(up+up.T)/2, (up-up.T)/2j, np.diag(m)])

def luttinger(ops, factor, a2, a3):
    """Inverse-mass tensor in units of g1 (factor 1 for J=3/2, 3 for L=1)."""
    d = ops.shape[-1]
    third = np.trace(sum(o @ o for o in ops)).real/(3*d)
    t = np.zeros((3, 3, d, d), complex)
    for a, b in itertools.product(range(3), repeat=2):
        sym = (ops[a] @ ops[b] + ops[b] @ ops[a])/2
        if a == b:
            t[a, b] = np.eye(d) - 2*factor*a2/g1*(sym - third*np.eye(d))
        else:
            t[a, b] = -2*factor*a3/g1*sym
    return t

J = spin(1.5)
L = np.array([np.kron(x, np.eye(2)) for x in spin(1)])
spin_half = np.array([np.kron(np.eye(3), x) for x in spin(0.5)])
split_matrix = (2/3)*(0.5*np.eye(6) - sum(a @ b for a, b in zip(L, spin_half)))
four, six = luttinger(J, 1, g2, g3), luttinger(L, 3, g2, g3)
for direction, g in (([0, 0, 1], g2), (np.ones(3)/sqrt(3), g3)):
    inv_mass = np.linalg.eigvalsh(
        np.einsum('a,b,abst->st', direction, direction, four))
    assert np.allclose(inv_mass, [1-2*g/g1]*2 + [1+2*g/g1]*2)
assert np.allclose(np.linalg.eigvalsh(split_matrix), [0]*4 + [1]*2)
h_four = one_hole(four)
assert abs(lowest(one_hole(six, 1e4*split_matrix))/lowest(h_four) - 1) < 2e-3

# Spherical one-hole problem solved separately as coupled radial equations.
g_sph = (2*g2 + 3*g3)/5
mu = 2*g_sph/g1
al = np.geomspace(0.02, 200, 13)
a, b = al[:, None], al[None, :]
def G(m):
    return gamma((m+1)/2)/(2*(a+b)**((m+1)/2))
H00 = 2*a*b*G(4) - G(1)
H22 = 0.5*(10*G(4) - 4*(a+b)*G(6) + 4*a*b*G(8)) - G(5)
H20 = 0.5*mu*4*b**2*G(6)
zero = np.zeros_like(H00)
Hr = np.block([[H00, H20.T], [H20, H22]])
Sr = np.block([[G(2), zero], [zero, G(6)]])
scale = 1/np.sqrt(np.diag(Sr))
E_radial = eigh(Hr*np.outer(scale, scale), Sr*np.outer(scale, scale),
                eigvals_only=True)[0]
E_sph = lowest(one_hole(luttinger(J, 1, g_sph, g_sph)))
assert abs(E_sph/E_radial - 1) < 0.02

unit_meV, unit_nm = 2*Ry_meV/(g1*eps**2), eps*g1*bohr_nm
shift = split_meV/unit_meV*split_matrix
I4, A4 = (x*unit_meV for x in first_and_second(h_four, 4, 4))
h_six = one_hole(six, shift)
I6, A6 = (x*unit_meV for x in first_and_second(h_six, 6, 4))

# Short-range Gaussian well, tuned to bind the first hole by I_meV.
# It mostly makes up for missing orbitals: with angular momenta up to 6 a depth
# of about 0.1 eV is enough, so the fit does not describe boron's core.
width = core_nm/unit_nm
xr, wr = np.polynomial.legendre.leggauss(60)
r, wr = 4*width*(xr+1), 4*width*wr
ct, wt = np.polynomial.legendre.leggauss(8)
phi = np.arange(16)*2*pi/16
rr, cc, pp = np.meshgrid(r, ct, phi, indexing='ij')
st = np.sqrt(1-cc**2)
points = np.stack([rr*st*np.cos(pp), rr*st*np.sin(pp), rr*cc], -1)
weights = (wr*r**2)[:, None, None]*wt[None, :, None]*(2*pi/16)
weights = (weights*np.exp(-(rr/width)**2)).ravel()
ao = mol.eval_gto('GTOval_sph', points.reshape(-1, 3))
well = ao.T @ (weights[:, None]*ao)
alpha = mol.bas_exp(0)[0]
assert abs(well[0, 0]/(2*alpha/(2*alpha + width**-2))**1.5 - 1) < 1e-6
well = np.kron(X.T @ well @ X, np.eye(6))
def mismatch(depth):
    return lowest(h_six - depth*well) + I_meV/unit_meV
top = 10.0
while mismatch(top) > 0:
    top *= 2
depth = brentq(mismatch, 0, top, xtol=1e-6)
Ic, Ac = (x*unit_meV for x in first_and_second(h_six - depth*well, 6, 4))
assert abs(Ic - I_meV) < 1e-3

# ---------- size, temperature and field ----------
# Size and field use the one-band mass. In silicon the light holes set the far
# tail, about 9 to 11 nm, and give a tunnelling exponent of about 32 to 38.
# The factor 4/6 takes all six two-hole states as degenerate. They split by about
# 0.5 meV, more than kT at 4.2 K, which raises p_half to about 1.9e13 cm^-3.
mass = I_meV*eps**2/Ry_meV
radius = eps*bohr_nm/mass
A_J = A_meV*1e-3*sc.e
tail = sc.hbar/sqrt(2*mass*sc.m_e*A_J)*1e9
assert abs(tail/(radius/sqrt(c)) - 1) < 1e-6
spacing = (3/(4*pi*N_acc))**(1/3)*1e7
kT = sc.k*T/sc.e*1e3
Nv = 2*(dos_mass*sc.m_e*sc.k*T/(2*pi*sc.hbar**2))**1.5*1e-6
p_half = Nv*(4/6)*exp(-A_meV/kT)
# Direct count: choose the chemical potential that makes both weights equal.
mu_kT = np.log(4/6) - A_meV/kT
k_th = sqrt(2*dos_mass*sc.m_e*sc.k*T)/sc.hbar
count = quad(lambda q: q*q*exp(mu_kT - q*q), 0, 12)[0]*k_th**3/pi**2*1e-6
assert abs(count/p_half - 1) < 1e-6
force = sc.e*field_kVcm*1e5
exponent = 4*A_J/(3*force*tail*1e-9)
wkb = 2*quad(lambda z: sqrt(2*mass*sc.m_e*A_J*(1-z))/sc.hbar, 0, 1)[0]
assert abs(wkb*A_J/force/exponent - 1) < 1e-6

# ---------- numbers for the text ----------
def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())

show('First-hole binding, input', I_meV, 'meV')
show('Dielectric constant, rough input', eps)
print(f'Luttinger parameters, rough inputs: {g1}, {g2}, {g3}')
show('Split-off energy, rough input', split_meV, 'meV')
show('Anion energy, fixed nucleus', E_anion, 'hartree', 6)
show('Change on enlarging the correlated basis', E_small-E_anion, 'hartree', 2)
show('Hydrogen binding energy', Ry_meV/1e3, 'eV', 5)
show('Hydrogen electron affinity', c*Ry_meV/1e3, 'eV', 4)
show('Ratio c', c, '', 4)
show('Estimated second-hole binding A', A_meV, 'meV', 3)
show('Transfer cost I - A', I_meV-A_meV, 'meV', 3)
show('Ratio from Gaussian basis', A_h/I_h, '', 4)
show('Gaussian ratio, mass 2 and screening 1.5', A_s/I_s, '', 4)
show('One-band mass implied by I', mass, 'electron masses', 3)
show('Scaled Bohr radius', radius, 'nm', 3)
show('Mean hole radius in the pair', mean_r*radius, 'nm', 3)
show('One-band tail length of second hole', tail, 'nm', 3)
show('Spherical one-hole binding, radial', -E_radial*unit_meV, 'meV', 3)
show('Spherical one-hole binding, 3D basis', -E_sph*unit_meV, 'meV', 3)
show('Four-band first-hole binding', I4, 'meV', 3)
show('Four-band second-hole binding', A4, 'meV', 3)
show('Four-band ratio', A4/I4, '', 3)
show('Six-band first-hole binding, unconverged basis', I6, 'meV', 3)
show('Six-band second-hole binding, same basis', A6, 'meV', 3)
show('Six-band ratio, unconverged basis', A6/I6, '', 3)
show('Core-well range, chosen', core_nm, 'nm')
show('Fitted well depth, mostly offsetting basis error', depth*unit_meV/1e3, 'eV', 3)
show('Six-band plus fitted well, first hole', Ic, 'meV', 3)
show('Six-band plus fitted well, second hole', Ac, 'meV', 3)
show('Six-band plus fitted well, ratio', Ac/Ic, '', 3)
show('Temperature', T, 'K')
show('Thermal energy kT', kT, 'meV', 3)
show('Temperature where kT = A', A_meV*1e-3*sc.e/sc.k, 'K', 3)
show('Density-of-states mass, rough input', dos_mass, 'electron masses')
show('Effective density of states', Nv, 'cm^-3', 3)
show('Free-hole density for half filling, six degenerate pair states', p_half, 'cm^-3', 2)
show('Acceptor density', N_acc, 'cm^-3')
show('Radius of volume per acceptor', spacing, 'nm', 3)
show('Applied field', field_kVcm, 'kV/cm')
show('One-band field A/(e tail)', A_meV/tail*10, 'kV/cm', 3)
show('One-band tunnelling exponent', exponent, '', 3)
print('done: every assertion held')
```

It prints:

```
First-hole binding, input: 45 meV
Dielectric constant, rough input: 11.4
Luttinger parameters, rough inputs: 4.3, 0.34, 1.45
Split-off energy, rough input: 44 meV
Anion energy, fixed nucleus: -0.527707 hartree
Change on enlarging the correlated basis: 3.7e-05 hartree
Hydrogen binding energy: 13.606 eV
Hydrogen electron affinity: 0.754 eV
Ratio c: 0.05541
Estimated second-hole binding A: 2.49 meV
Transfer cost I - A: 42.5 meV
Ratio from Gaussian basis: 0.05511
Gaussian ratio, mass 2 and screening 1.5: 0.05501
One-band mass implied by I: 0.43 electron masses
Scaled Bohr radius: 1.4 nm
Mean hole radius in the pair: 3.78 nm
One-band tail length of second hole: 5.96 nm
Spherical one-hole binding, radial: 30.5 meV
Spherical one-hole binding, 3D basis: 30.4 meV
Four-band first-hole binding: 32.8 meV
Four-band second-hole binding: 2.32 meV
Four-band ratio: 0.0709
Six-band first-hole binding, unconverged basis: 36.9 meV
Six-band second-hole binding, same basis: 2.1 meV
Six-band ratio, unconverged basis: 0.0568
Core-well range, chosen: 0.24 nm
Fitted well depth, mostly offsetting basis error: 1.5 eV
Six-band plus fitted well, first hole: 45 meV
Six-band plus fitted well, second hole: 2.52 meV
Six-band plus fitted well, ratio: 0.056
Temperature: 4.2 K
Thermal energy kT: 0.362 meV
Temperature where kT = A: 28.9 K
Density-of-states mass, rough input: 0.6 electron masses
Effective density of states: 1.93e+16 cm^-3
Free-hole density for half filling, six degenerate pair states: 1.3e+13 cm^-3
Acceptor density: 1e+15 cm^-3
Radius of volume per acceptor: 62 nm
Applied field: 0.1 kV/cm
One-band field A/(e tail): 4.18 kV/cm
One-band tunnelling exponent: 55.8
done: every assertion held
```
